# Elliott–Yafet spin relaxation and Fermi-surface hot spots in aluminium: a numerical check

```python
"""
Elliott-Yafet spin relaxation and spin hot spots in a model of aluminium.

Results under test:
  b^2 = sum over other bands of (transverse spin-orbit element / gap)^2,
  1/T1 = 4 <b^2 (1-b^2)> / tau for uncorrelated spin-independent scattering,
  and most of <b^2> comes from the minority of the Fermi surface with small gaps.
b^2 is the opposite-spin weight in a Kramers state; tau is the momentum time.
A contact scatterer at an inversion centre is a counterexample to a universal
prefactor: it flips labels but leaves one dressed spin conserved.
Wave vectors are in units 2 pi/a; energies are in eV; lengths are in angstrom.
"""
import numpy as np
from scipy import constants as sc

rng = np.random.default_rng(7)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# Model inputs: rough aluminium values and round choices.
a_lat = 4.05
V111, V200 = 0.24, 0.76
lam = 0.005
r_proj = 0.4
tau = 10e-15
temperature = 300.0

q0 = 2 * np.pi / a_lat
kF = (3 * np.pi**2 * 12 / a_lat**3) ** (1 / 3) / q0
T0 = sc.hbar**2 * (q0 * 1e10) ** 2 / (2 * sc.m_e * sc.e)


def make_waves(radius):
    """fcc reciprocal vectors centred on the middle of the sampled cube."""
    r = np.arange(-6, 6)
    h = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    same_parity = np.all((h - h[:, :1]) % 2 == 0, axis=1)
    h = h[same_parity & (np.linalg.norm(h + 0.5, axis=1) < radius)]
    d2 = np.sum((h[:, None] - h[None]) ** 2, axis=2)
    return h.astype(float), V111 * (d2 == 3) + V200 * (d2 == 4)


def spinless_h(p, V):
    H = np.repeat(V[None], len(p), axis=0)
    d = np.arange(len(V))
    H[:, d, d] += T0 * np.sum(p**2, axis=2)
    return H


def spin_orbit_vectors(p):
    """K in V_so = -i K.sigma."""
    g = np.exp(-(np.sum(p**2, axis=2) - kF**2) * (r_proj * q0) ** 2 / 2)
    cross = np.cross(p[:, :, None, :], p[:, None, :, :])
    return lam / kF**2 * (g[:, :, None] * g[:, None, :])[..., None] * cross


def kramers_states(p, V, band):
    N, n = p.shape[:2]
    H = np.einsum("aghj,jst->agsht", -1j * spin_orbit_vectors(p), sigma)
    H0 = spinless_h(p, V)
    H[:, :, 0, :, 0] += H0
    H[:, :, 1, :, 1] += H0
    e, c = np.linalg.eigh(H.reshape(N, 2 * n, 2 * n))
    row = np.arange(N)
    index = np.stack([2 * band, 2 * band + 1], axis=1)
    C = np.take_along_axis(c, index[:, None, :], axis=2).reshape(N, n, 2, 2)
    above = e[row, 2 * band + 2] - e[row, 2 * band + 1]
    below = np.where(band > 0, e[row, 2 * band] - e[row, 2 * band - 1], np.inf)
    splitting = np.max(np.abs(e[row, 2 * band + 1] - e[row, 2 * band]))
    return C, np.minimum(above, below), splitting


def projected_spin(C):
    return np.einsum("agsi,jst,agtl->ajil", C.conj(), sigma, C, optimize=True)


def mixing(C):
    S = projected_spin(C)
    return (1 - np.sqrt(np.sum(np.abs(S) ** 2, axis=(2, 3)) / 2)) / 2


def velocity(C, p):
    return T0 * np.einsum("ag,agj->aj", np.sum(np.abs(C) ** 2, axis=(2, 3)), p)


# The p-channel angular-momentum element, using spherical components.
Lp = np.sqrt(2) * np.array([[0, 1, 0], [0, 0, 1], [0, 0, 0]])
Lmat = [(Lp + Lp.T) / 2, (Lp - Lp.T) / 2j, np.diag([1, 0, -1])]


def p_wave(k):
    x, y, z = k
    return np.array([-(x + 1j * y) / np.sqrt(2), z, (x - 1j * y) / np.sqrt(2)])


ka, kb = rng.normal(size=(2, 3))
element = np.array([p_wave(ka) @ L @ p_wave(kb).conj() for L in Lmat])
assert np.allclose(element, -1j * np.cross(ka, kb), atol=1e-12)


# Two plane waves at a Bragg plane.
def two_wave_mixing(delta, V, L):
    I2 = np.eye(2)
    H = (delta * np.kron(sigma[2], I2) + V * np.kron(sigma[0], I2)
         + L * np.kron(sigma[1], sigma[0]))
    C = np.linalg.eigh(H)[1][:, :2].reshape(1, 2, 2, 2)
    return mixing(C)[0, 2]


for delta, V, L in [(0.3, 0.2, 0.1), (0.0, 0.02, 0.1), (-1.0, 0.5, 0.3)]:
    D2 = delta**2 + V**2
    closed = (1 - np.sqrt(D2 / (D2 + L**2))) / 2
    assert abs(two_wave_mixing(delta, V, L) - closed) < 1e-12
node, gw = np.polynomial.legendre.leggauss(40)
angle = np.pi * node / 2
for V in (0.24, 0.76):
    L = 0.03 * V
    integral = sum(w * np.pi / 2 * V / np.cos(t) ** 2
                   * two_wave_mixing(V * np.tan(t), V, L)
                   for t, w in zip(angle, gw))
    # The closed integral is the leading term in (L/V)^2.
    assert abs(integral / (np.pi * L**2 / (4 * V)) - 1) < 0.01

# Bands on a stratified set of lines; the cube represents the full zone.
# The lines miss the surroundings of points on the Fermi surface where the second
# and third bands nearly touch. The average of b^2 is therefore not converged: it
# is too low by about a factor of two, and the relaxation time is too long by about
# the same factor. The shares by gap and the hot/cold ratio describe this sample
# only; the missed states strengthen the dominance of small gaps.
G, Vmat = make_waves(2.65)
nline, nz, nband = 40, 28, 6
ix, iy = np.meshgrid(np.arange(nline), np.arange(nline), indexing="ij")
xy = (np.stack([ix.ravel(), iy.ravel()], axis=1)
      + rng.random((nline**2, 2))) / nline
zs = np.linspace(0, 1, nz + 1)


def energies(kxy, z):
    k = np.column_stack([kxy, z])
    return np.linalg.eigvalsh(spinless_h(k[:, None] + G, Vmat))


E = np.stack([energies(xy, np.full(len(xy), z))[:, :nband] for z in zs], axis=1)
zw = np.ones(nz + 1)
zw[[0, -1]] = 0.5
point_weight = np.broadcast_to(zw[None, :, None] / (nz * len(xy)), E.shape)
order = np.argsort(E.ravel())
count = np.cumsum(point_weight.ravel()[order])
EF = E.ravel()[order][np.searchsorted(count, 1.5)]

f = E - EF
line, j, band = np.nonzero(f[:, :-1] * f[:, 1:] < 0)
lo, hi, first = zs[j].copy(), zs[j + 1].copy(), f[line, j, band]
for _ in range(9):
    mid = (lo + hi) / 2
    value = energies(xy[line], mid)[np.arange(len(line)), band] - EF
    left = value * first > 0
    lo, hi = np.where(left, mid, lo), np.where(left, hi, mid)
kfs = np.column_stack([xy[line], (lo + hi) / 2])

# Exact mixing and the independent sum over spinless bands.
b_axes, gap, vel, b_pert, near_share = [], [], [], [], []
max_split = 0.0
for start in range(0, len(kfs), 300):
    part = slice(start, start + 300)
    p, n = kfs[part, None] + G, band[part]
    C, d, split = kramers_states(p, Vmat, n)
    max_split = max(max_split, split)
    b_axes.append(mixing(C))
    gap.append(d)
    vel.append(velocity(C, p))
    e, u = np.linalg.eigh(spinless_h(p, Vmat))
    row = np.arange(len(p))
    un = u[row, :, n]
    t = np.einsum("aghj,ah->agj", spin_orbit_vectors(p), un)
    ell = np.einsum("agm,agj->amj", u, t)
    difference = np.abs(e - e[row, n][:, None])
    difference[row, n] = np.inf
    terms = 2 / 3 * np.sum(ell**2, axis=2) / difference**2
    b_pert.append(terms.sum(axis=1))
    near_share.append(terms[row, difference.argmin(axis=1)] / terms.sum(axis=1))
b_axes, gap, vel = map(np.concatenate, (b_axes, gap, vel))
b_pert, near_share = map(np.concatenate, (b_pert, near_share))
b2 = b_axes.mean(axis=1)
assert max_split < 1e-9

raw_w = np.abs(vel[:, 2]) / np.sum(vel**2, axis=1)
dos = 3 * raw_w.sum() / len(xy)
window = 0.2
dos_count = np.sum(point_weight[np.abs(E - EF) < window]) / (2 * window)
# Finite grid and finite energy window allow a ten percent difference.
assert abs(dos / dos_count - 1) < 0.10
w = raw_w / raw_w.sum()
mean_b2 = w @ b2
mean_b2_one = w @ np.mean(b_axes * (1 - b_axes), axis=1)
blocks = [np.sum((w * b2)[line % 8 == q]) / np.sum(w[line % 8 == q])
          for q in range(8)]
sampling_error = np.std(blocks, ddof=1) / np.sqrt(8)
regular = gap > 0.3
pert_ratio = (w[regular] @ b_pert[regular]) / (w[regular] @ b2[regular])
assert abs(pert_ratio - 1) < 0.02
assert np.max(np.abs(b_pert[regular] / b2[regular] - 1)) < 0.10


def shares(limit):
    small = gap < limit
    return w[small].sum(), (w * b2)[small].sum() / mean_b2


hot = gap < 1.0
hot_area, hot_mix = shares(1.0)
hot_mean = (w * b2)[hot].sum() / hot_area
cold_mean = (w * b2)[~hot].sum() / (1 - hot_area)
near_hot = np.average(near_share[hot], weights=(w * b2)[hot])
assert hot_area < 0.35 and hot_mix > 0.5
assert hot_mean / cold_mean > 3
assert near_hot > 0.6


def plane_estimate(number, length, V):
    L = lam * length * np.sqrt(kF**2 - length**2 / 4) / kF**2
    average = number / (2 * kF) * 2 / 3 * np.pi * L**2 / (4 * V * T0 * length)
    return L, average


L111, est111 = plane_estimate(8, np.sqrt(3), V111)
L200, est200 = plane_estimate(6, 2.0, V200)
# Isolated planes omit intersections, so this tests their scale only.
assert 0.4 < mean_b2 / (est111 + est200) < 2.5


def resample(number):
    permutation = rng.permutation(len(w))
    cumulative = np.cumsum(w[permutation])
    place = (np.arange(number) + rng.random()) / number
    found = np.searchsorted(cumulative, place)
    return permutation[np.minimum(found, len(w) - 1)]


# A larger basis estimates the truncation error, with the smallest gaps left out.
pick = resample(60)
pick = pick[gap[pick] > 0.3]
G_big, V_big = make_waves(3.4)
C_big, _, _ = kramers_states(kfs[pick, None] + G_big, V_big, band[pick])
basis_change = mixing(C_big).mean() / b2[pick].mean() - 1
assert abs(basis_change) < 0.15


def collision(M):
    """Three slowest spin rates and pair rates; leading index is a channel."""
    N = M.shape[1]
    A = np.einsum("imn,cabnp->cabimp", sigma, M)
    B = np.einsum("jpq,cabmq->cabjmp", sigma, M.conj())
    R = 0.5 * np.einsum("cabimp,cabjmp->aibj", A, B).real
    pair = 0.5 * np.sum(np.abs(M) ** 2, axis=(0, 3, 4))
    operator = np.diag(np.repeat(pair.mean(axis=1), 3))
    operator -= R.reshape(3 * N, 3 * N) / N
    return np.linalg.eigvalsh(operator)[:3], pair


# Uncorrelated plane-wave channels, with some of the hottest points included.
pick = np.concatenate([np.argsort(b2)[-5:], resample(15)])
C, _, _ = kramers_states(kfs[pick, None] + G, Vmat, band[pick])
M = np.einsum("agsi,bhsj->ghabij", C.conj(), C).reshape(-1, 20, 20, 2, 2)
slow, pair = collision(M)
b_test = mixing(C)
uncorrelated_ratio = slow.mean() / pair.mean() / np.mean(4 * b_test * (1 - b_test))
assert abs(uncorrelated_ratio - 1) < 1e-6

# A screened impurity and a contact impurity on an atomic site.
Ns = 120
pick = resample(Ns)
signs = rng.choice([-1.0, 1.0], size=(Ns, 1, 3))
p = signs * (kfs[pick, None] + G)
C, _, _ = kramers_states(p, Vmat, band[pick])
rotation = np.linalg.eigh(projected_spin(C)[:, 2])[1]
C = np.einsum("agsi,ail->agsl", C, rotation)
v = velocity(C, p)
b_sample_z = mixing(C)[:, 2].mean()
b_sample = mixing(C).mean()
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
kTF = np.sqrt(4 * kF * q0 / (np.pi * bohr)) / q0


def amplitudes(U):
    n = len(G)
    bra = C.conj().transpose(0, 2, 3, 1).reshape(Ns, 4, n)
    X = (bra @ U.reshape(Ns, n, Ns * n)).reshape(Ns, 2, 2, Ns, n)
    return np.einsum("asibh,bhsj->abij", X, C, optimize=True)


flat = p.reshape(-1, 3)
norm2 = np.sum(flat**2, axis=1)
distance2 = norm2[:, None] + norm2[None] - 2 * flat @ flat.T
M = amplitudes(1 / (np.maximum(distance2, 0) + kTF**2))
slow, pair = collision(M[None])
flip = np.mean(np.abs(M[:, :, 0, 1]) ** 2)
v2 = np.sum(v**2, axis=1)
momentum = (pair.mean(axis=1) @ v2 - np.sum(pair * (v @ v.T)) / Ns) / v2.sum()
screened_flip = flip / (momentum * b_sample_z)
screened_decay = slow.mean() / (momentum * b_sample)
assert 0.1 < screened_flip < 10
assert -1e-12 * pair.mean() < slow[0] <= 2 * flip * (1 + 1e-8)

M = amplitudes(np.ones_like(distance2))
slow_contact, pair_contact = collision(M[None])
contact_flip = np.mean(np.abs(M[:, :, 0, 1]) ** 2) / pair_contact.mean()
contact_decay = np.max(np.abs(slow_contact)) / pair_contact.mean()
assert contact_flip > 0.05 * b_sample_z
assert contact_decay < 1e-10

# Relaxation time, diffusion length and energy scales omitted from the model.
T1 = tau / (4 * mean_b2_one)
speed2 = w @ np.sum(vel**2, axis=1) * (sc.e / (sc.hbar * q0 * 1e10)) ** 2
diffusion = speed2 * tau / 3
spin_length = np.sqrt(diffusion * T1)
broadening = sc.hbar / tau / sc.e
thermal = sc.k * temperature / sc.e

print(f"lattice constant: {a_lat:.2f} angstrom")
print(f"form factors V111, V200: {V111:.2f}, {V200:.2f} eV")
print(f"spin-orbit strength lambda: {lam:.4f} eV")
print(f"p-projector radius: {r_proj:.2f} angstrom")
print(f"momentum time: {tau*1e15:.1f} fs; temperature: {temperature:.0f} K")
print(f"free-electron kF: {kF*q0:.4f} 1/angstrom = {kF:.4f} (2 pi/a)")
print(f"kinetic unit T0: {T0:.4f} eV")
print(f"plane waves, small and large basis: {len(G)}, {len(G_big)}")
print(f"Fermi energy above potential average: {EF:.3f} eV")
print(f"Fermi-surface crossings: {len(kfs)}")
print(f"DOS per spin and atom, surface: {dos:.4f} 1/eV")
print(f"DOS per spin and atom, counting: {dos_count:.4f} 1/eV")
print(f"Bragg coupling L111, L200: {L111:.6f}, {L200:.6f} eV")
print(f"isolated-plane b2, 111 and 200: {est111:.3e}, {est200:.3e}")
print(f"Fermi average b2, too low as small gaps are missed: {mean_b2:.3e}")
print(f"block standard error of b2, missed small gaps excluded: {sampling_error:.1e}")
print(f"average b2(1-b2), too low as small gaps are missed: {mean_b2_one:.3e}")
print(f"largest sampled axis-mean b2: {b2.max():.3e}")
print(f"smallest sampled gap: {gap.min():.4f} eV")
for limit in (0.5, 1.0, 1.5):
    area, mix = shares(limit)
    print(f"gap < {limit:.1f} eV: surface {100*area:.1f} %, b2 {100*mix:.1f} %")
print(f"mean b2, hot and cold (1 eV): {hot_mean:.3e}, {cold_mean:.3e}")
print(f"hot/cold mean ratio: {hot_mean/cold_mean:.2f}")
print(f"nearest-band share of hot mixing: {100*near_hot:.1f} %")
print(f"band-sum/exact b2, gaps above 0.3 eV: {pert_ratio:.5f}")
print(f"uncorrelated decay/formula: {uncorrelated_ratio:.8f}")
print(f"screening wave number: {kTF*q0:.3f} 1/angstrom")
print(f"screened flip rate/(b2 momentum rate): {screened_flip:.3f}")
print(f"screened spin decay/(b2 momentum rate): {screened_decay:.3f}")
print(f"contact flip rate/(b2 total rate): {contact_flip/b_sample_z:.3f}")
print(f"contact spin decay/total rate: {contact_decay:.1e}")
print(f"spin relaxation time T1, too long as small gaps are missed: {T1*1e12:.1f} ps")
print(f"rms Fermi speed: {np.sqrt(speed2):.3e} m/s")
print(f"diffusion constant: {diffusion*1e4:.1f} cm2/s")
print(f"spin diffusion length, too long as small gaps are missed: {spin_length*1e9:.0f} nm")
print(f"lifetime broadening hbar/tau: {broadening:.4f} eV")
print(f"b2 share at gaps below hbar/tau, none sampled: {100*shares(broadening)[1]:.1f} %")
print(f"thermal energy kT: {thermal:.4f} eV")
print(f"b2 share at gaps below kT, none sampled: {100*shares(thermal)[1]:.1f} %")
print(f"b2 change in larger basis: {100*basis_change:.2f} %")
print("done: every assertion held")
```

It prints:

```
lattice constant: 4.05 angstrom
form factors V111, V200: 0.24, 0.76 eV
spin-orbit strength lambda: 0.0050 eV
p-projector radius: 0.40 angstrom
momentum time: 10.0 fs; temperature: 300 K
free-electron kF: 1.7488 1/angstrom = 1.1273 (2 pi/a)
kinetic unit T0: 9.1701 eV
plane waves, small and large basis: 22, 40
Fermi energy above potential average: 11.532 eV
Fermi-surface crossings: 2619
DOS per spin and atom, surface: 0.1886 1/eV
DOS per spin and atom, counting: 0.1873 1/eV
Bragg coupling L111, L200: 0.004918, 0.004094 eV
isolated-plane b2, 111 and 200: 1.179e-05, 1.676e-06
Fermi average b2, too low as small gaps are missed: 1.342e-05
block standard error of b2, missed small gaps excluded: 1.4e-06
average b2(1-b2), too low as small gaps are missed: 1.342e-05
largest sampled axis-mean b2: 6.007e-04
smallest sampled gap: 0.1569 eV
gap < 0.5 eV: surface 9.9 %, b2 62.2 %
gap < 1.0 eV: surface 23.8 %, b2 82.0 %
gap < 1.5 eV: surface 32.7 %, b2 87.7 %
mean b2, hot and cold (1 eV): 4.629e-05, 3.172e-06
hot/cold mean ratio: 14.59
nearest-band share of hot mixing: 93.0 %
band-sum/exact b2, gaps above 0.3 eV: 0.99960
uncorrelated decay/formula: 1.00000000
screening wave number: 2.051 1/angstrom
screened flip rate/(b2 momentum rate): 3.014
screened spin decay/(b2 momentum rate): 3.936
contact flip rate/(b2 total rate): 1.837
contact spin decay/total rate: 2.0e-15
spin relaxation time T1, too long as small gaps are missed: 186.3 ps
rms Fermi speed: 1.698e+06 m/s
diffusion constant: 96.1 cm2/s
spin diffusion length, too long as small gaps are missed: 1338 nm
lifetime broadening hbar/tau: 0.0658 eV
b2 share at gaps below hbar/tau, none sampled: 0.0 %
thermal energy kT: 0.0259 eV
b2 share at gaps below kT, none sampled: 0.0 %
b2 change in larger basis: -5.59 %
done: every assertion held
```
